# Spin-torque diode voltage with absorptive and dispersive resonance parts: a program that tests the result

```python
"""Spin-torque diode: direct voltage V = <I(t) R(t)> of a tunnel junction.

Result under test (leading order in the current amplitude I):
 V = -g dR s^2 I^2/(4(1+al^2)) * [(a+al b) G w^2 + b w2 (wr^2-w^2)]
                               / [(wr^2-w^2)^2 + w^2 G^2]
and its narrow-line form, an absorptive plus a dispersive Lorentzian.
Symbols: g gyromagnetic ratio, dR = R_antiparallel - R_parallel, s = sin of the
angle between free and fixed layer, al Gilbert damping, a and b damping-like and
field-like torque fields per current (T/A), w1 = g B, w2 = g (B + BM),
wr^2 = w1 w2/(1+al^2), G = al (w1+w2)/(1+al^2), half width h = G/2.
Free layer: equilibrium along x, film normal z, fixed layer p in the xy plane.
"""
import numpy as np
from scipy import constants as const

gamma = const.physical_constants["electron gyromag. ratio"][0]
B, BM, alpha = 0.050, 0.750, 0.01
Ms, volume, efficiency = 1.0e6, 100e-9 * 100e-9 * 2e-9, 0.5
dR, R0, theta0, I0 = 500.0, 750.0, np.radians(60.0), 20e-6
a0 = const.hbar * efficiency / (2 * const.e * Ms * volume)
b0 = 0.2 * a0
pc, ps = np.cos(theta0), np.sin(theta0)


def rate(m, current, a, b):
    """dm/dt of the full nonlinear equation, solved for the derivative."""
    x, y, z = m
    bx, by, bz = B + b * current * pc, b * current * ps, -BM * z
    push = a * current
    mp = pc * x + ps * y
    tx = z * by - y * bz + push * (pc - x * mp)
    ty = x * bz - z * bx + push * (ps - y * mp)
    tz = y * bx - x * by - push * z * mp
    return gamma / (1 + alpha**2) * np.array([
        tx + alpha * (y * tz - z * ty),
        ty + alpha * (z * tx - x * tz),
        tz + alpha * (x * ty - y * tx)])


def simulated_voltage(omega, amplitude, a, b, periods=160, steps=96, last=10):
    """Integrate in time (Runge-Kutta), then average I(t) R(t) directly."""
    m = np.zeros((3, omega.size))
    m[0] = 1.0
    dt = 2 * np.pi / steps / omega
    wave = np.cos(np.pi * np.arange(2 * steps + 1) / steps)
    total = np.zeros(omega.size)
    for n in range(periods * steps):
        k = 2 * (n % steps)
        i_start, i_mid, i_end = (amplitude * wave[k + j] for j in range(3))
        if n >= (periods - last) * steps:
            total += i_start * (R0 - 0.5 * dR * (pc * m[0] + ps * m[1]))
        k1 = rate(m, i_start, a, b)
        k2 = rate(m + 0.5 * dt * k1, i_mid, a, b)
        k3 = rate(m + 0.5 * dt * k2, i_mid, a, b)
        k4 = rate(m + dt * k3, i_end, a, b)
        m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    assert np.max(np.abs(np.sum(m**2, axis=0) - 1)) < 1e-5
    return total / (last * steps)


def line_parameters(al):
    w1, w2 = gamma * B, gamma * (B + BM)
    return w2, np.sqrt(w1 * w2 / (1 + al**2)), al * (w1 + w2) / (1 + al**2)


def full_formula(w, amp, a, b, al=alpha):
    w2, wr, G = line_parameters(al)
    gap = wr**2 - w**2
    top = (a + al * b) * G * w**2 + b * w2 * gap
    pre = -gamma * dR * ps**2 * amp**2 / (4 * (1 + al**2))
    return pre * top / (gap**2 + w**2 * G**2)


def narrow_formula(w, amp, a, b, al=alpha):
    w2, wr, G = line_parameters(al)
    u = (w - wr) / (G / 2)
    K = dR * ps**2 * amp**2 / (4 * al * (2 * B + BM))
    return -K * ((a + al * b) - b * w2 / wr * u) / (1 + u**2)


w2, wr, G = line_parameters(alpha)
h = G / 2

# Linear response by numerical differentiation of the nonlinear equation
eps = 1e-5


def tilted(y, z):
    return np.array([np.sqrt(1 - y * y - z * z), y, z])


jac = np.column_stack([
    (rate(tilted(*d), 0.0, a0, b0) - rate(tilted(*-d), 0.0, a0, b0))[1:]
    / (2 * eps) for d in eps * np.eye(2)])
drive = rate(tilted(0.0, 0.0), I0, a0, b0)[1:]
assert abs(-np.trace(jac) / G - 1) < 1e-6
assert abs(np.linalg.det(jac) / wr**2 - 1) < 1e-6


def response(w):
    return np.linalg.solve(1j * w * np.eye(2) - jac, drive.astype(complex))[0]


peak = abs(full_formula(wr, I0, a0, b0))
for w in wr * np.array([0.1, 0.5, 0.95, 1.0, 1.03, 1.5, 3.0]):
    from_response = -0.25 * dR * ps * I0 * response(w).real
    assert abs(from_response - full_formula(w, I0, a0, b0)) < 1e-6 * peak
Y = response(wr)

# Direct time averages: three amplitudes, then each torque alone
u = np.array([-3, -2, -1, -0.5, 0, 0.5, 1, 2, 3])
freqs = np.concatenate([wr + h * u, [0.5 * wr, 1.4 * wr]])
nf = freqs.size
trio = wr + h * np.array([-1.0, 0.0, 1.0])
omega = np.concatenate([freqs, freqs, freqs, trio, trio])
amps = I0 * np.concatenate([np.repeat([1.0, 2.0, 4.0], nf), np.ones(6)])
a_all = np.concatenate([np.full(3 * nf + 3, a0), np.zeros(3)])
b_all = np.concatenate([np.full(3 * nf, b0), np.zeros(3), np.full(3, b0)])
V = simulated_voltage(omega, amps, a_all, b_all)
v1, v2, v4 = V[:nf], V[nf:2 * nf] / 4, V[2 * nf:3 * nf] / 16
only_a, only_b = V[3 * nf:3 * nf + 3], V[3 * nf + 3:]
theory = full_formula(freqs, I0, a0, b0)
dev1, dev2, dev4 = (np.max(np.abs(v - theory)) / peak for v in (v1, v2, v4))
limit_error = np.max(np.abs((4 * v1 - v2) / 3 - theory)) / peak
assert dev1 < 5e-3
assert limit_error < 3e-4
assert 3.5 < dev4 / dev2 < 4.5  # relative correction grows as current squared

# Damping-like torque alone: even line. Field-like torque alone: odd line.
assert abs(only_a[2] - only_a[0]) < 0.05 * abs(only_a[2] + only_a[0])
assert abs(only_b[2] + only_b[0]) < 0.05 * abs(only_b[2] - only_b[0])
assert abs(only_b[1] - full_formula(wr, I0, 0.0, b0)) < 1e-3 * peak
assert abs(only_b[1]) < 0.02 * abs(only_b[2])

# Narrow-line form: its error is first order in the damping
grid = np.linspace(-3, 3, 2401)


def narrow_error(al):
    _, r, g = line_parameters(al)
    w = r + 0.5 * g * grid
    exact = full_formula(w, I0, a0, b0, al)
    approx = narrow_formula(w, I0, a0, b0, al)
    return np.max(np.abs(exact - approx)) / np.max(np.abs(exact))


err, err_half = narrow_error(alpha), narrow_error(alpha / 2)
assert err < 0.04 and 1.8 < err / err_half < 2.2

# Fit the simulated line with the two shapes and recover the torque ratio
shapes = np.column_stack([1 / (1 + u**2), u / (1 + u**2)])
fit = np.linalg.lstsq(shapes, v1[:u.size], rcond=None)[0]
K = dR * ps**2 * I0**2 / (4 * alpha * (2 * B + BM))
A, C = a0 + alpha * b0, b0 * w2 / wr
assert abs(fit[0] + K * A) < 0.04 * K * A
assert abs(fit[1] - K * C) < 0.04 * K * A
fit_ratio = -fit[1] / fit[0] * wr / w2

# Extrema of the mixed line, compared with a search on the full formula
root = np.hypot(A, C)
main, opposite = -K * (A + root) / 2, -K * (A - root) / 2
u_main = np.tan(0.5 * np.arctan2(-C, A))
u_opp = np.tan(0.5 * np.arctan2(C, -A))
scan = np.linspace(-8, 8, 32001)
line = full_formula(wr + h * scan, I0, a0, b0)
u_found = scan[np.argmin(line)]
assert abs(u_found - u_main) < 0.05
assert abs(line.min() / main - 1) < 0.02
assert abs(line.max() - opposite) < 0.03 * abs(main)

R_eq = R0 - 0.5 * dR * pc
power = 0.5 * I0**2 * R_eq
MHz, uV = 2e6 * np.pi, 1e-6
print(f"in-plane field B = {B*1e3:.0f} mT, B_M = {BM*1e3:.0f} mT")
print(f"damping alpha = {alpha}, angle theta0 = {np.degrees(theta0):.0f} deg")
print(f"Ms = {Ms:.1e} A/m, volume = {volume:.1e} m^3, eta = {efficiency}")
print(f"Delta R = {dR:.0f} ohm, R0 = {R0:.0f} ohm, I = {I0*1e6:.0f} uA")
print(f"gamma = {gamma:.5e} rad/(s T)")
print(f"a = {a0:.4f} T/A, b = {b0:.4f} T/A")
print(f"torque fields: a I = {a0*I0*1e3:.4f} mT, b I = {b0*I0*1e3:.4f} mT")
print(f"resonance frequency wr/2pi = {wr/MHz:.1f} MHz")
print(f"half width h/2pi = {h/MHz:.2f} MHz, h/wr = {h/wr:.5f}")
print(f"ellipticity factor w2/wr = {w2/wr:.4f}")
print(f"at resonance Re Y = {Y.real:.5f}, Im Y = {Y.imag:.5f} (rad)")
print(f"in-phase resistance swing = {-0.5*dR*ps*Y.real:.4f} ohm")
print(f"K(a+alpha b) = {K*A/uV:.3f} uV, K b w2/wr = {K*C/uV:.3f} uV")
print(f"voltage at resonance, formula = {-K*A/uV:.3f} uV")
print("(w-wr)/h | V simulated | V full formula | V narrow form, uV")
for j, uj in enumerate(u):
    vn = narrow_formula(freqs[j], I0, a0, b0)
    print(f"{uj:5.1f} {v1[j]/uV:9.3f} {theory[j]/uV:9.3f} {vn/uV:9.3f}")
for j, name in ((nf - 2, "0.5 wr"), (nf - 1, "1.4 wr")):
    print(f"at {name}: simulated {v1[j]/uV:.4f}, full {theory[j]/uV:.4f} uV")
print("each torque alone, simulated at wr-h, wr, wr+h, uV:")
print("damping-like only:", " ".join(f"{v/uV:.3f}" for v in only_a))
print("field-like only:", " ".join(f"{v/uV:.3f}" for v in only_b))
print(f"largest sampled deviation / resonance voltage at I: {dev1:.2e}")
print(f"same at 2I: {dev2:.2e}, at 4I: {dev4:.2e}, ratio {dev4/dev2:.3f}")
print(f"deviation after extrapolation to zero current: {limit_error:.1e}")
print(f"narrow-form error within 3h: {err:.4f}, half alpha: {err_half:.4f}")
print(f"fitted absorptive {fit[0]/uV:.3f} uV, dispersive {fit[1]/uV:.3f} uV")
print(f"b/a from fit = {fit_ratio:.4f}, input = {b0/a0:.4f}")
print(f"main extremum, narrow form: {main/uV:.3f} uV at {u_main:.4f} h")
print(f"main extremum, full formula: {line.min()/uV:.3f} uV at {u_found:.4f} h")
print(f"main extremum offset from wr, narrow form: {u_main*h/MHz:.2f} MHz")
print(f"opposite extremum, narrow form: {opposite/uV:.3f} uV at {u_opp:.3f} h")
print(f"opposite extremum, full formula: {line.max()/uV:.3f} uV"
      f" at {scan[np.argmax(line)]:.3f} h")
print(f"equilibrium resistance = {R_eq:.1f} ohm, power = {power*1e9:.2f} nW")
print(f"resonance voltage / dissipated power = {-K*A/power:.2f} V/W")
print("verified")
```

Printed output:

```
in-plane field B = 50 mT, B_M = 750 mT
damping alpha = 0.01, angle theta0 = 60 deg
Ms = 1.0e+06 A/m, volume = 2.0e-23 m^3, eta = 0.5
Delta R = 500 ohm, R0 = 750 ohm, I = 20 uA
gamma = 1.76086e+11 rad/(s T)
a = 8.2276 T/A, b = 1.6455 T/A
torque fields: a I = 0.1646 mT, b I = 0.0329 mT
resonance frequency wr/2pi = 5604.7 MHz
half width h/2pi = 119.09 MHz, h/wr = 0.02125
ellipticity factor w2/wr = 4.0002
at resonance Re Y = 0.01680, Im Y = -0.01341 (rad)
in-phase resistance swing = -3.6371 ohm
K(a+alpha b) = 36.371 uV, K b w2/wr = 29.040 uV
voltage at resonance, formula = -36.371 uV
(w-wr)/h | V simulated | V full formula | V narrow form, uV
 -3.0   -12.482   -12.481   -12.349
 -2.0   -18.996   -18.993   -18.890
 -1.0   -32.834   -32.824   -32.706
 -0.5   -40.815   -40.813   -40.713
  0.0   -36.322   -36.371   -36.371
  0.5   -17.658   -17.700   -17.481
  1.0    -4.146    -4.158    -3.665
  2.0     3.763     3.763     4.342
  3.0     4.549     4.549     5.075
at 0.5 wr: simulated -1.6734, full -1.6734 uV
at 1.4 wr: simulated 1.1415, full 1.1415 uV
each torque alone, simulated at wr-h, wr, wr+h, uV:
damping-like only: -17.962 -36.291 -18.331
field-like only: -14.870 -0.055 14.180
largest sampled deviation / resonance voltage at I: 1.35e-03
same at 2I: 5.38e-03, at 4I: 2.17e-02, ratio 4.023
deviation after extrapolation to zero current: 1.5e-05
narrow-form error within 3h: 0.0141, half alpha: 0.0071
fitted absorptive -36.608 uV, dispersive 28.651 uV
b/a from fit = 0.1957, input = 0.2000
main extremum, narrow form: -41.457 uV at -0.3502 h
main extremum, full formula: -41.525 uV at -0.3535 h
main extremum offset from wr, narrow form: -41.71 MHz
opposite extremum, narrow form: 5.086 uV at 2.855 h
opposite extremum, full formula: 4.553 uV at 2.908 h
equilibrium resistance = 625.0 ohm, power = 125.00 nW
resonance voltage / dissipated power = -290.97 V/W
verified
```
